# Potential step from a displaced Ga plane near a GaAs(001) contact: a numerical check

```python
"""Potential step made by moving one Ga plane in GaAs(001).

Result under test:  step = e Z u / (eps0 eps_inf A)  at fixed displacement field
  Z        Born charge (zero macroscopic field), in units of e
  u        displacement of the plane along the normal (nm)
  eps_inf  electronic dielectric constant, nuclei clamped
  A        area per Ga atom in the plane (nm^2)
The law is tested on a self-consistent quantum chain of charged planes. The
Born charge (Berry phase), the dielectric constant (slab in a field) and the
step (slab with one plane moved) come from three separate calculations.
The chain is a model with round parameters, not a calculation of GaAs.
Lengths are in nm, potentials in V, energies in eV, charges in e.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

E_OVER_EPS0 = sc.e / sc.epsilon_0 * 1e9      # V nm

# ---------------- geometry of GaAs, coordinates in units of a/4 -------------
lattice = 0.5653


def is_ga(x, y, z):
    return x % 2 == 0 and y % 2 == 0 and z % 2 == 0 and (x + y + z) % 4 == 0


span = range(-6, 7)
ga = {(x, y, z) for x in span for y in span for z in span if is_ga(x, y, z)}
arsenic = {(x, y, z) for x in span for y in span for z in span
           if is_ga(x - 1, y - 1, z - 1)}
for species in (ga, arsenic):                # fourfold rotoinversion at Ga
    assert {(y, -x, -z) for x, y, z in species} == species
ga_per_square = sum(is_ga(x, y, 0) for x in range(4) for y in range(4))
area = lattice**2 / ga_per_square
assert abs(area - lattice**2 / 2) < 1e-12

# ---------------- model chain: one orbital per plane ------------------------
spacing = lattice / 4
period = 2 * spacing
hop0 = 2.0
level_cat, level_an = 2.25, -2.25
core_cat, core_an = 0.75, 1.25


def hopping(distance):
    return hop0 * (spacing / distance)**2


def solve_chain(z, level, core, guess, field=0.0):
    """Self-consistent open chain; returns site potentials, HOMO, LUMO."""
    n = len(z)
    kernel = -np.abs(z[:, None] - z[None, :]) * E_OVER_EPS0 / (2 * area)
    t = hopping(np.diff(z))
    nocc = int(round(core.sum() / 2))
    assert abs(core.sum() - 2 * nocc) < 1e-9
    q = guess.copy()
    for _ in range(200):
        v = kernel @ q - field * z
        h = np.diag(level - v) - np.diag(t, 1) - np.diag(t, -1)
        en, c = np.linalg.eigh(h)
        occ, emp = c[:, :nocc], c[:, nocc:]
        residual = core - 2 * (occ**2).sum(axis=1) - q
        if np.max(np.abs(residual)) < 1e-11:
            return v, en[nocc - 1], en[nocc]
        pair = (occ[:, :, None] * emp[:, None, :]).reshape(n, -1)
        gaps = (en[:nocc, None] - en[None, nocc:]).ravel()
        chi = 4 * (pair / gaps) @ pair.T
        step = np.linalg.solve(np.eye(n) - chi @ kernel, residual)
        q = q + step * min(1.0, 0.2 / np.max(np.abs(step)))
    raise RuntimeError("chain not self-consistent")


def bulk_state(shift, nk=800):
    """Periodic crystal at zero mean field, cation sublattice moved by shift.
    Returns cation charge, cation-anion level splitting, cell dipole (e nm)."""
    d = spacing + shift
    k = 2 * np.pi / period * np.arange(nk) / nk
    off = (-hopping(d) * np.exp(1j * k * d)
           - hopping(period - d) * np.exp(1j * k * (d - period)))

    def splitting(q):
        drop = q * E_OVER_EPS0 * d * (period - d) / (period * area)
        return level_cat - level_an - drop

    def lower_band(q):
        h = np.zeros((nk, 2, 2), complex)    # order: anion, cation
        h[:, 0, 0] = -splitting(q) / 2
        h[:, 1, 1] = splitting(q) / 2
        h[:, 0, 1] = off
        h[:, 1, 0] = off.conj()
        return np.linalg.eigh(h)[1][:, :, 0]

    def mismatch(q):
        return core_cat - 2 * np.mean(np.abs(lower_band(q)[:, 1])**2) - q

    q = brentq(mismatch, -1.25, 0.75, xtol=1e-13)
    w = lower_band(q)
    closing = w[0] * np.array([1, np.exp(-2j * np.pi * d / period)])
    following = np.vstack([w[1:], closing])
    loop = np.prod(np.sum(w.conj() * following, axis=1))
    centre = -period / (2 * np.pi) * np.angle(loop)
    return q, splitting(q), core_cat * d - 2 * centre


small = 0.0002
q_bulk, gap_bulk, _ = bulk_state(0.0)
born_model = (bulk_state(small)[2] - bulk_state(-small)[2]) / (2 * small)


def semiconductor(n):
    """Planes with cations at both ends; half end cores keep it unpolarized."""
    cation = np.arange(n) % 2 == 0
    level = np.where(cation, level_cat, level_an)
    core = np.where(cation, core_cat, core_an)
    guess = np.where(cation, q_bulk, -q_bulk)
    core[[0, -1]] /= 2
    guess[[0, -1]] /= 2
    return level, core, guess


n_slab = 61
mid = n_slab // 2
z_slab = (np.arange(n_slab) - mid) * spacing
slab = semiconductor(n_slab)
left, right = mid - 20, mid + 20


def slab_step(moves):
    z = z_slab.copy()
    for index, amount in moves.items():
        z[index] += amount
    v = solve_chain(z, *slab)[0]
    return v[right] - v[left]


assert abs(slab_step({})) < 1e-6             # unmoved slab has no step

applied = 0.01                               # V/nm
v_field = solve_chain(z_slab, *slab, field=applied)[0]
inner = -(v_field[mid + 10] - v_field[mid - 10]) / (20 * spacing)
eps_model = applied / inner
assert eps_model > 2                         # screening really matters here

slope_law = born_model * E_OVER_EPS0 / (eps_model * area)      # V/nm
slope_direct = slab_step({mid: small}) / small
assert abs(slope_direct / slope_law - 1) < 2e-3

anion_ratio = slab_step({mid + 1: small}) / (small * slope_law)
assert abs(anion_ratio + 1) < 3e-3
follow = 0.25
follow_ratio = slab_step({mid: small, mid - 1: follow * small,
                          mid + 1: follow * small}) / (small * slope_law)
assert abs(follow_ratio - (1 - 2 * follow)) < 3e-3

u = 0.010
large_plus, large_minus = slab_step({mid: u}), slab_step({mid: -u})
assert abs(large_plus + large_minus) < 1e-5  # odd in the displacement
nonlinear_ratio = large_plus / (u * slope_law)

# ---------------- metal joined to the left of the model semiconductor -------
n_metal, n_semi = 20, 41
level_s, core_s, guess_s = semiconductor(n_semi)
core_s[0] = core_cat - q_bulk / 2            # interface starts uncharged
core_m = 1 - (core_s[0] - core_cat / 2) / n_metal
level_c = np.r_[np.full(n_metal, level_cat - gap_bulk / 2), level_s]
core_c = np.r_[np.full(n_metal, core_m), core_s]
guess_c = np.r_[np.zeros(n_metal), guess_s]
z_contact = np.arange(n_metal + n_semi) * spacing

v0, homo, lumo = solve_chain(z_contact, level_c, core_c, guess_c)
barrier_model = level_cat - v0[n_metal + 20] - (homo + lumo) / 2
assert 0 < barrier_model < gap_bulk          # Fermi level lies in the gap


def contact_ratio(plane):
    change = []
    for sign in (1, -1):
        z = z_contact.copy()
        z[n_metal + plane] += sign * small
        v = solve_chain(z, level_c, core_c, guess_c)[0]
        change.append(v[-1] - v[0])
    return (change[0] - change[1]) / (2 * small * slope_law)


planes = (2, 4, 6, 8, 12, 20)
ratios = {p: contact_ratio(p) for p in planes}
assert abs(ratios[20] - 1) < 0.01            # bulk-like plane obeys the law
assert abs(ratios[2] - 1) > abs(ratios[20] - 1)

# ---------------- GaAs example ----------------------------------------------
born, eps_inf, eps_static = 2.1, 10.9, 12.9
dipole = born * u / area                     # e/nm
bare = dipole * E_OVER_EPS0
shift = bare / eps_inf
assert abs(shift - 0.22) < 0.005
temperature = 300.0
thermal = sc.k * temperature / sc.e
current_factor = np.exp(shift / thermal)

# ---------------- neglected effects, rough n-type contact -------------------
doping_cm3, bending, depth, mass = 1e17, 0.75, 1.0, 0.067
eps_s = eps_static * sc.epsilon_0
density = doping_cm3 * 1e6
field_max = np.sqrt(2 * sc.e * density * bending / eps_s)      # V/m
width = eps_s * field_max / (sc.e * density)
drop_check = quad(lambda x: sc.e * density * (width - x) / eps_s, 0, width)[0]
assert abs(drop_check / bending - 1) < 1e-8
depth_drop = field_max * depth * 1e-9
image = np.sqrt(sc.e * field_max / (4 * np.pi * eps_s))
search = minimize_scalar(
    lambda x: sc.e / (16 * np.pi * eps_s * x * 1e-9) + field_max * x * 1e-9,
    bounds=(0.1, 50), method="bounded", options={"xatol": 1e-9})
assert abs(search.fun / image - 1) < 1e-6
kappa = np.sqrt(2 * mass * sc.m_e * shift * sc.e) / sc.hbar * 1e-9
tunnel = np.exp(-2 * kappa * depth)

print(f"GaAs lattice constant            {lattice:.4f} nm")
print(f"area per Ga atom                 {area:.4f} nm^2")
print(f"displacement                     {u:.3f} nm = {u*10:.1f} angstrom")
print(f"Born charge, eps_inf             {born:.1f} (e), {eps_inf:.1f}")
print(f"e/eps0                           {E_OVER_EPS0:.3f} V nm")
print(f"areal dipole Z u/A               {dipole:.4f} e/nm")
print(f"step without eps_inf             {bare:.3f} V")
print(f"POTENTIAL STEP                   {shift:.4f} V = {shift*1e3:.0f} mV")
print(f"step per 0.001 nm                {shift/u*1e-3:.4f} V")
print(f"change of step for 0.1 in Z      {shift*0.1/born:.4f} V")
print(f"step if static {eps_static} were misused {bare/eps_static:.4f} V")
print(f"step if As neighbours follow 25% {shift*(1-2*follow):.4f} V")
print(f"kT/e at {temperature:.0f} K                   {thermal:.5f} V")
print(f"thermionic factor exp(eV/kT)     {current_factor:.0f}")
print("-- model chain (not GaAs) --")
print(f"hopping, plane spacing           {hop0:.1f} eV, {spacing:.4f} nm")
print(f"bare levels cation, anion        {level_cat}, {level_an} eV")
print(f"core charges cation, anion       {core_cat}, {core_an} e")
print(f"self-consistent gap              {gap_bulk:.3f} eV")
print(f"static cation charge             {q_bulk:.4f} e")
print(f"Born charge from Berry phase     {born_model:.4f} e")
print(f"eps_inf from slab in field       {eps_model:.4f}")
print(f"step slope, formula              {slope_law:.3f} V/nm")
print(f"step slope, one plane moved      {slope_direct:.3f} V/nm")
print(f"anion plane moved, ratio         {anion_ratio:.4f}")
print(f"neighbours follow 25%, ratio     {follow_ratio:.4f}")
print(f"full displacement, ratio         {nonlinear_ratio:.4f}")
print(f"model contact electron barrier   {barrier_model:.3f} eV")
for p in planes:
    print(f"plane {(p+1)*spacing:.2f} nm from metal, ratio  {ratios[p]:.4f}")
print("-- neglected effects, rough contact --")
print(f"doping, band bending             {doping_cm3:.0e} cm^-3, {bending} V")
print(f"static eps, mass, plane depth    {eps_static}, {mass} m_e, {depth} nm")
print(f"depletion width                  {width*1e9:.0f} nm")
print(f"maximum depletion field          {field_max*1e-8:.3f} MV/cm")
print(f"depletion drop over plane depth  {depth_drop:.4f} V")
print(f"image lowering                   {image:.4f} V")
print(f"decay constant under the step    {kappa:.3f} 1/nm")
print(f"thick-layer tunnelling estimate  {tunnel:.2f}")
print("no test failed")
```

Running it gives:

```
GaAs lattice constant            0.5653 nm
area per Ga atom                 0.1598 nm^2
displacement                     0.010 nm = 0.1 angstrom
Born charge, eps_inf             2.1 (e), 10.9
e/eps0                           18.095 V nm
areal dipole Z u/A               0.1314 e/nm
step without eps_inf             2.378 V
POTENTIAL STEP                   0.2182 V = 218 mV
step per 0.001 nm                0.0218 V
change of step for 0.1 in Z      0.0104 V
step if static 12.9 were misused 0.1844 V
step if As neighbours follow 25% 0.1091 V
kT/e at 300 K                   0.02585 V
thermionic factor exp(eV/kT)     4628
-- model chain (not GaAs) --
hopping, plane spacing           2.0 eV, 0.1413 nm
bare levels cation, anion        2.25, -2.25 eV
core charges cation, anion       0.75, 1.25 e
self-consistent gap              2.500 eV
static cation charge             0.2500 e
Born charge from Berry phase     3.9272 e
eps_inf from slab in field       5.2360
step slope, formula              84.942 V/nm
step slope, one plane moved      84.945 V/nm
anion plane moved, ratio         -1.0000
neighbours follow 25%, ratio     0.5000
full displacement, ratio         0.9800
model contact electron barrier   1.223 eV
plane 0.42 nm from metal, ratio  0.8461
plane 0.71 nm from metal, ratio  0.9465
plane 0.99 nm from metal, ratio  0.9823
plane 1.27 nm from metal, ratio  0.9943
plane 1.84 nm from metal, ratio  0.9995
plane 2.97 nm from metal, ratio  1.0000
-- neglected effects, rough contact --
doping, band bending             1e+17 cm^-3, 0.75 V
static eps, mass, plane depth    12.9, 0.067 m_e, 1.0 nm
depletion width                  103 nm
maximum depletion field          0.145 MV/cm
depletion drop over plane depth  0.0145 V
image lowering                   0.0402 V
decay constant under the step    0.619 1/nm
thick-layer tunnelling estimate  0.29
no test failed
```
